\section*{Exact Pauli X and Z-rotation gates on a Boltzmann-machine state}

\section{Problem}

A register of $N$ qubits is described in the basis of bit strings $B=(B_1,\dots,B_N)$ with $B_j\in\{0,1\}$. Its amplitudes are given by a Boltzmann machine with $M$ hidden units $h_k\in\{0,1\}$:
\begin{equation}
\psi(B)=\sum_{h}\exp\Big(\sum_j a_jB_j+\sum_k b_kh_k+\sum_{jk}B_jW_{jk}h_k\Big).
\label{eq:def}
\end{equation}
The sum runs over all $2^M$ hidden strings. The visible biases $a_j$, hidden biases $b_k$ and weights $W_{jk}$ are complex numbers. The vector $\psi$ need not be normalized, but it must not be the zero vector. All these quantities are dimensionless.

Two gates act on one chosen qubit $l$. The Pauli gate $X_l$ exchanges $B_l=0$ and $B_l=1$. The rotation is $R_Z(\theta)=e^{-i\theta Z_l/2}$, where $Z_l=+1$ for $B_l=0$ and $Z_l=-1$ for $B_l=1$.

\begin{enumerate}
\item A first attempt at $X_l$ reverses the signs of $a_l$ and of all $W_{lk}$, and leaves the hidden biases alone. Estimate by scaling how much fidelity with the required state $X_l\psi$ is lost.
\item Find parameter changes that carry out $X_l$ and $R_Z(\theta)$ without error and without new units or connections. State whether the vector itself or only the physical state is reproduced.
\item Apply $X$ and then $R_Z(\pi/3)$ to qubit 2 of the following network with $N=3$ and $M=2$, and compare the estimate of part 1 with the computed loss.
\end{enumerate}

The biases are $a=(0.2+0.1i,\,-0.3+0.4i,\,0.5-0.2i)$ and $b=(0.1-0.3i,\,-0.4+0.2i)$. The weights are
\begin{equation}
W=\begin{pmatrix}
0.6+0.2i & -0.5+0.3i\\
1.2-0.4i & -1.5+0.5i\\
-0.3+0.6i & 0.9-0.1i
\end{pmatrix},
\end{equation}
with one row per qubit and one column per hidden unit.

\section{First estimate by scaling}

\subsection{The hidden sum}

The exponent in \eqref{eq:def} is linear in each $h_k$, so the hidden sum splits into separate sums over $h_k=0$ and $h_k=1$:
\begin{equation}
\psi(B)=e^{\sum_j a_jB_j}\prod_k\big(1+e^{x_k}\big),\qquad
x_k=b_k+\sum_jW_{jk}B_j .
\label{eq:product}
\end{equation}
Each hidden unit contributes $L(x_k)=\ln(1+e^{x_k})$ to $\ln\psi$. For small $x$,
\begin{equation}
L(x)=\ln2+\frac{x}{2}+\frac{x^2}{8}+\dots
\label{eq:L}
\end{equation}

\subsection{The error of the first attempt}

Let $y_k=\sum_{j\neq l}W_{jk}B_j$ be the contribution of the other qubits. The required amplitude at $B$ is the old amplitude with $B_l$ replaced by $1-B_l$. Its hidden argument is therefore $b_k+y_k+W_{lk}(1-B_l)$. The first attempt has the argument $u_k=b_k+y_k-W_{lk}B_l$, which is smaller by $W_{lk}$. The visible parts are $-a_lB_l$ in the attempt and $a_l(1-B_l)$ in the required state, and they differ by the constant $a_l$. The logarithm of the ratio, attempt over required, is thus
\begin{equation}
d(B)=-a_l+\sum_k\big[L(u_k)-L(u_k+W_{lk})\big].
\label{eq:d}
\end{equation}
With \eqref{eq:L}, to second order in biases and weights,
\begin{align}
L(u_k)-L(u_k+W_{lk})
&=-\frac{W_{lk}}{2}-\frac{2u_kW_{lk}+W_{lk}^2}{8}\nonumber\\
&=\text{const}-\frac{W_{lk}\,y_k}{4}+\frac{W_{lk}^2B_l}{4}.
\end{align}
The second line follows on inserting $u_k$; the constant collects every term without a bit. Hence $d=\text{const}+\sum_jD_jB_j$, with
\begin{equation}
D_l=\frac14\sum_kW_{lk}^2,\qquad
D_j=-\frac14\sum_kW_{lk}W_{jk}\quad(j\neq l).
\label{eq:D}
\end{equation}

\subsection{From the error to the fidelity}

Let $\langle\cdot\rangle$ be the average over the bit probabilities of the required state. The attempt is the required state times $e^{d}$, so the fidelity is
\begin{equation}
F=\frac{|\langle e^{d}\rangle|^2}{\langle|e^{d}|^2\rangle}.
\end{equation}
A constant in $d$ cancels. Write $d=\langle d\rangle+\eta$ with $\eta=u+iv$ and $\langle\eta\rangle=0$. To second order in $\eta$ the numerator is $1+\mathrm{Re}\langle\eta^2\rangle=1+\langle u^2\rangle-\langle v^2\rangle$, and the denominator is $1+2\langle u^2\rangle$. Therefore
\begin{equation}
1-F\simeq\langle u^2\rangle+\langle v^2\rangle=\langle|\eta|^2\rangle .
\end{equation}
If the bits are nearly independent and each value is about equally likely, every bit has variance $1/4$. This gives
\begin{equation}
1-F\simeq\frac14\sum_j|D_j|^2 .
\label{eq:loss}
\end{equation}

To see the scaling, take real weights of common size $w$ and random signs. All terms of $D_l$ are then positive, so $|D_l|^2=M^2w^4/16$. The terms of each other $D_j$ have random signs, so on average $|D_j|^2=Mw^4/16$. With $N-1$ other qubits,
\begin{equation}
1-F\sim\frac{w^4}{64}\,\big[M^2+(N-1)M\big].
\label{eq:scaling}
\end{equation}
For small hidden biases the loss is of fourth order in the weights, so for given $M$ and $N$ the first attempt is then good when the weights are small enough. Small weights do not help at $b_k=i\pi$, where $1+e^{b_k}=0$ and $L$ is singular. For one qubit and one hidden unit with $b=i\pi$ and $a=0$, the required vector is $(1-e^w,\,0)$ and the attempt gives $(0,\,1-e^{-w})$. The two are orthogonal however small the nonzero weight $w$ is. Within the range of the estimate, the loss at fixed $w$ grows as hidden units are added, so small weights alone do not suffice when $M$ is large. The estimate needs small hidden arguments $x_k$ and bits that are nearly independent and evenly distributed. The expansion in $\eta$ also needs a right-hand side well below one, which does not by itself guarantee the other conditions.

The root-mean-square modulus of the six given weights is close to 1. Setting $w=1$, $M=2$ and $N=3$ gives $1-F\sim(4+4)/64\approx0.13$. This ignores that qubit 2 has the largest weights. The sums in \eqref{eq:D} can be taken with the actual values:
\begin{align}
4D_2&=(1.28-0.96i)+(2.00-1.50i)=3.28-2.46i,\nonumber\\
-4D_1&=0.80+(0.60-0.70i)=1.40-0.70i,\\
-4D_3&=(-0.12+0.84i)+(-1.30+0.60i)=-1.42+1.44i.\nonumber
\end{align}
Their squared moduli are $16.81$, $2.45$ and $4.09$. Equation \eqref{eq:loss} then gives
\begin{equation}
1-F\simeq\frac14\cdot\frac{16.81+2.45+4.09}{16}\approx0.36 .
\end{equation}
At this coupling strength the first attempt should lose some tenths of the fidelity. Leaving the hidden biases alone is not a small error here.

\section{Exact solution}

\subsection{Pauli X}

The gate exchanges the two values of bit $l$. The new amplitude at $B$ is therefore the old one at the string with $B_l\to1-B_l$. In \eqref{eq:product} this replacement changes two expressions:
\begin{align}
a_lB_l&\;\to\;a_l(1-B_l)=a_l+(-a_l)B_l,\\
b_k+W_{lk}B_l&\;\to\;b_k+W_{lk}(1-B_l)=(b_k+W_{lk})+(-W_{lk})B_l .
\end{align}
Each right-hand side is again a constant plus a multiple of $B_l$, as the network requires. The terms of the other qubits are untouched. The new parameters can be read off:
\begin{equation}
a_l'=-a_l,\qquad b_k'=b_k+W_{lk},\qquad W_{lk}'=-W_{lk}\quad\text{for all }k,
\label{eq:xrule}
\end{equation}
where the old $W_{lk}$ enters $b_k'$. The constant $a_l$ in the visible exponent multiplies no bit, so this rule leaves it in front:
\begin{equation}
X_l\,\psi=e^{a_l}\,\psi' .
\label{eq:xconst}
\end{equation}
No small quantity was assumed, and no amplitude was divided by. The rule therefore also holds when some amplitudes vanish.

Applying \eqref{eq:xrule} twice gives $a_l''=a_l$, $W_{lk}''=W_{lk}$ and $b_k''=b_k+W_{lk}-W_{lk}=b_k$. The two constants multiply to $e^{a_l}e^{-a_l}=1$. This agrees with $X^2=1$.

\subsection{Rotation about Z}

The rotation is diagonal. It multiplies amplitudes with $B_l=0$ by $e^{-i\theta/2}$ and those with $B_l=1$ by $e^{+i\theta/2}$. Both cases are contained in $e^{-i\theta/2}e^{i\theta B_l}$. The second factor has the form of a visible bias, so
\begin{equation}
a_l'=a_l+i\theta,\qquad R_Z(\theta)\,\psi=e^{-i\theta/2}\,\psi' ,
\label{eq:zrule}
\end{equation}
with all other parameters unchanged.

This rule makes the visible bias complex, and real parameters alone would not be enough. If all parameters are real, every factor in \eqref{eq:product} is positive, and so is every amplitude. The rotation gives two amplitudes that differ only in $B_l$ a relative phase $\theta$. Unless $\theta$ is a multiple of $2\pi$, no real network represents the result.

\subsection{What the constants mean}

A nonzero common factor changes no normalized expectation value, so both rules reproduce the physical state without error. The vector is reproduced once the factor is stored beside the network. The factor matters when the vector is later added to another one, because it then fixes a relative weight and phase.

It cannot always be absorbed into the parameters. Take one qubit and no hidden unit, so that $\psi=(1,e^{a})$ and $X\psi=(e^{a},1)$. Every network of this size has first amplitude 1, so the vector $X\psi$ is out of reach unless $e^{a}=1$. The multiple $e^{-a}X\psi=(1,e^{-a})$ is within reach, in agreement with \eqref{eq:xconst}.

The constants come from the choice of unit values. Let all units take the values $\pm1$ instead, with $\sigma_j=1-2B_j$, so that $Z_j=\sigma_j$. The sum over one hidden unit is then $e^{t}+e^{-t}=2\cosh t$, and
\begin{equation}
\psi(\sigma)=e^{\sum_j\alpha_j\sigma_j}\prod_k2\cosh\Big(\beta_k+\sum_j\omega_{jk}\sigma_j\Big).
\end{equation}
The X gate now replaces $\sigma_l$ by $-\sigma_l$, which leaves no constant term. The signs of $\alpha_l$ and all $\omega_{lk}$ are reversed, and the hidden biases stay as they are. The rotation multiplies by $e^{-i\theta\sigma_l/2}$, so $\alpha_l\to\alpha_l-i\theta/2$. In this convention both rules reproduce the vector itself, with no factor. The first attempt of part 1 is thus the right rule for units $\pm1$, applied to a network with units 0 and 1.

\subsection{Order of the gates}

X followed by the rotation gives the visible bias $-a_l+i\theta$. The rotation followed by X gives $-(a_l+i\theta)=-a_l-i\theta$. The hidden biases and weights are the same in both cases. This reflects the operator identity $X R_Z(\theta)=R_Z(-\theta)X$, which follows from $XZX=-Z$.

Let $\varphi=X_l\psi$, normalized. The two orders produce $R_Z(\theta)\varphi$ and $R_Z(-\theta)\varphi$. Their overlap is
\begin{equation}
\langle\varphi|R_Z(-2\theta)|\varphi\rangle=\langle\varphi|e^{i\theta Z_l}|\varphi\rangle
=\cos\theta+i\sin\theta\,\langle Z_l\rangle_\varphi ,
\end{equation}
where $Z_l^2=1$ was used. Since $\langle Z_l\rangle_\varphi=-\langle Z_l\rangle_\psi$, the fidelity between the two results is
\begin{equation}
F_{\text{order}}=\cos^2\theta+\sin^2\theta\,\langle Z_l\rangle_\psi^2 .
\label{eq:order}
\end{equation}
It equals one for a qubit in a definite basis state, where the rotation supplies only a common phase. It vanishes for $\theta=\pi/2$ and $\langle Z_l\rangle_\psi=0$.

\section{The three-qubit network}

\subsection{Parameters and one amplitude}

The X rule for qubit 2 gives
\begin{align}
a_2'&=0.3-0.4i,\nonumber\\
b'&=(0.1-0.3i+1.2-0.4i,\;-0.4+0.2i-1.5+0.5i)\nonumber\\
&=(1.3-0.7i,\;-1.9+0.7i),\\
W_2'&=(-1.2+0.4i,\;1.5-0.5i).\nonumber
\end{align}
The rotation by $\pi/3=1.0472$ rad ($60^\circ$) then changes one number, $a_2''=0.3+(-0.4+1.0472)i=0.3+0.6472i$. The stored constant is
\begin{equation}
c=e^{-0.3+0.4i}\,e^{-i\pi/6}=0.73517-0.09133i,\qquad |c|=e^{-0.3}=0.7408 .
\end{equation}

Consider the new amplitude at the string 101. It must come from the old amplitude at 111. The first hidden argument of the old network at 111 is
\begin{equation}
(0.1-0.3i)+(0.6+0.2i)+(1.2-0.4i)+(-0.3+0.6i)=1.6+0.1i .
\end{equation}
In the new network at 101 the weight of qubit 2 does not contribute, but the shifted bias does:
\begin{equation}
(1.3-0.7i)+(0.6+0.2i)+(-0.3+0.6i)=1.6+0.1i .
\end{equation}
The second argument is $-1.5+0.9i$ in both cases. The hidden factors $1+e^{x_k}$ therefore agree; they are $5.92829+0.49448i$ and $1.13870+0.17478i$.

The visible exponents differ. The old one is $a_1+a_2+a_3=0.4+0.3i$, and the new one is $a_1+a_3=0.7-0.1i$. The amplitudes are
\begin{equation}
\psi_{\text{old}}(111)=8.7926+5.2172i,\qquad
\psi_{\text{new}}(101)=13.6743+1.8646i .
\end{equation}
Multiplication by the constant gives
\begin{equation}
c\,\psi_{\text{new}}(101)=10.2232+0.1219i .
\end{equation}
The gates, applied directly to the old vector, give $e^{-i\pi/6}\psi_{\text{old}}(111)$, which has the same value. The other seven amplitudes are listed in the numerical output. The norms of the old and new network vectors are 19.904 and 26.868. Their ratio is $0.7408=|c|$, as it must be, since the gates preserve the norm.

The rules were also tested on twelve random networks with one to four qubits and one to three hidden units. Each went through ten random gates, and its vector, including the constant, was compared after every gate with the product of full gate matrices. The largest error relative to the norm of the vector was $1.5\times10^{-15}$, the size of rounding errors.

\subsection{Motion of the qubit}

Let $(x,y,z)$ be the normalized expectation values of $X$, $Y$ and $Z$ on qubit 2. Write $\psi_0$ and $\psi_1$ for the amplitudes with $B_2=0$ and $1$ and the other bits fixed. Then $x+iy=2\sum\psi_0^*\psi_1/\|\psi\|^2$ and $z=\sum(|\psi_0|^2-|\psi_1|^2)/\|\psi\|^2$, where the sums run over the other bits. Exchanging $\psi_0$ and $\psi_1$ conjugates $x+iy$ and reverses $z$. The rotation multiplies $x+iy$ by $e^{i\theta}$ and keeps $z$.

The initial values are $(0.9637,\,0.1269,\,-0.0410)$. After X they are $(0.9637,\,-0.1269,\,0.0410)$. The rotation then gives
\begin{align}
x&=0.5\times0.9637+0.8660\times0.1269=0.5917,\nonumber\\
y&=0.8660\times0.9637-0.5\times0.1269=0.7711,
\end{align}
with $z=0.0410$ unchanged. These agree with the values computed from the new network.

For the reversed gate order, \eqref{eq:order} gives $0.25+0.75\times0.0410^2=0.2513$, which is also the fidelity computed from the two networks. The sign of $i\theta$ in a single bias thus decides between two very different states.

\section{Comparison of estimate and exact result}

The computed fidelity of the first attempt with $X_2\psi$ is 0.748, a loss of 0.252. The scaling formula \eqref{eq:scaling} gave 0.13, about half of this. The sum over the actual weights gave 0.36, about 45\% above the computed loss. Both have the right order of magnitude, which is all they can claim when $|W_{2k}|$ reaches 1.6.

One assumption can be checked separately. From the listed amplitudes, the probabilities of finding the value 1 on qubits 1 and 3 are 0.69 and 0.74. Their variances are $0.69\times0.31=0.21$ and $0.74\times0.26=0.19$, instead of 0.25. For qubit 2 the variance is $(1-z^2)/4$, very close to 0.25. With these values the estimate becomes
\begin{equation}
\frac{16.81\times0.25+2.45\times0.21+4.09\times0.19}{16}\approx0.34 .
\end{equation}
Unequal bit probabilities thus explain only a small part of the excess. Correlations between the bits do not explain the rest. With the bit covariances $C_{jk}$ included, the estimate becomes $\sum_{jk}D_j^*C_{jk}D_k\approx0.41$, which is further from the computed loss. The excess comes from the two expansions. If the linear form of $d$ is kept but the fidelity is evaluated without expanding in $\eta$, the loss is 0.29. The remaining difference from 0.25 is due to the higher orders dropped in $d$ itself.

A solvable case shows how the estimate fails at strong coupling. Take one qubit and one hidden unit with $a=b=0$ and real weight $w$. The old vector is $(2,\,1+e^{w})$. The required vector is $(1+e^{w},\,2)$, and the first attempt gives $(2,\,1+e^{-w})$. With the component ratios $r=2/(1+e^{w})$ and $t=(1+e^{-w})/2$,
\begin{equation}
1-F=1-\frac{(1+rt)^2}{(1+r^2)(1+t^2)}=\frac{(r-t)^2}{(1+r^2)(1+t^2)} .
\end{equation}
For small $w$, $r\simeq1-w/2$ and $t\simeq1-w/2+w^2/4$. The loss is then $(w^2/4)^2/4=w^4/64$, in agreement with \eqref{eq:scaling} for $M=N=1$. For $w\to+\infty$, $r\to0$ and $t\to1/2$, and the loss tends to $(1/4)/(5/4)=1/5$. The fourth-power law would grow without limit, whereas the true loss levels off.

The estimate and the exact rule also differ in what they say about the repair. To second order the error $d$ is linear in the bits, so changes of the visible biases by $-D_j$ would seem sufficient. The exact rule instead shifts each hidden bias by $W_{lk}$. This turns $L(u_k)$ in \eqref{eq:d} into $L(u_k+W_{lk})$ and cancels the whole bracket, whatever the size of the weights. Only the constant $-a_l$ remains, and it is the factor $e^{a_l}$ of \eqref{eq:xconst}.

\section*{Computed values}
\begin{verbatim}
All values dimensionless unless a unit is shown
qubits 3, hidden units 2, addressed qubit 2
rotation angle: 1.047198 rad = 60.0 deg
visible biases a: +0.20000+0.10000i  -0.30000+0.40000i  +0.50000-0.20000i
hidden biases b: +0.10000-0.30000i  -0.40000+0.20000i
weights of qubit 1: +0.60000+0.20000i  -0.50000+0.30000i
weights of qubit 2: +1.20000-0.40000i  -1.50000+0.50000i
weights of qubit 3: -0.30000+0.60000i  +0.90000-0.10000i
after X, a_2: +0.30000-0.40000i
after X, b: +1.30000-0.70000i  -1.90000+0.70000i
after X, weights of qubit 2: -1.20000+0.40000i  +1.50000-0.50000i
after X and R_Z, a_2: +0.30000+0.64720i
reverse order, a_2: +0.30000-1.44720i
constant from X: +0.68234+0.28849i
constant from R_Z: +0.86603-0.50000i
total constant: +0.73517-0.09133i modulus 0.740818
old 111 hidden arguments: +1.60000+0.10000i  -1.50000+0.90000i
old 111 hidden factors: +5.92829+0.49448i  +1.13870+0.17478i
old 111 visible exponent: +0.40000+0.30000i
old 111 amplitude: +8.79262+5.21719i
new 101 hidden arguments: +1.60000+0.10000i  -1.50000+0.90000i
new 101 hidden factors: +5.92829+0.49448i  +1.13870+0.17478i
new 101 visible exponent: +0.70000-0.10000i
new 101 amplitude: +13.67434+1.86462i
bits | old network | gates on old vector | new network
000 +3.44989-0.26739i +3.07884-2.07519i +4.46964-2.26747i
001 +7.84485-0.02202i +5.81940-1.41613i +8.03111-0.92856i
010 +3.70395-0.25774i +3.12138+1.49338i +3.93276+2.51992i
011 +5.74782+1.68329i +6.80485+3.90336i +8.46593+6.36123i
100 +4.96234+0.88176i +6.67740-2.72649i +9.39852-2.54107i
101 +8.78755+3.71900i +10.22322+0.12191i +13.67434+1.86462i
110 +7.14605+0.97749i +3.85663+3.24479i +4.62621+4.98840i
111 +8.79262+5.21719i +5.75074+7.61452i +6.43629+11.15713i
norm of old network vector: 19.904189
norm of new network vector: 26.867844
Bloch x,y,z of qubit 2 before: +0.963671 +0.126858 -0.040986
Bloch x,y,z of qubit 2 after X: +0.963671 -0.126858 +0.040986
Bloch x,y,z of qubit 2 after X and R_Z: +0.591698 +0.771135 +0.040986
fidelity between the two gate orders: 0.251260
fidelity of X rule without hidden-bias shift: 0.748463
largest relative error in random sequences: 1.5e-15
\end{verbatim}
